# When Matrix Algebra Overtakes FFTs in Plane-Wave Silicon Calculations

**Question.** In a plane-wave calculation of silicon with a cutoff of 20 Ry, the work in fast Fourier transforms (FFTs) grows roughly as the square of the atom number $N$. Orthogonalization and the Rayleigh-Ritz step grow as the cube. At which $N$ does the cubic part begin to take more time, given that matrix products run much closer to a processor's peak speed than FFTs do? How does this number depend on the cutoff, the algorithm and the machine?

**Answer.**

### What is being compared

The crossover belongs to an algorithm and a machine as well as to a material, so the algorithm must be fixed first. Take a cubic supercell of volume $V=Nv$, a norm-conserving pseudopotential and doubly occupied bands. Silicon has four valence electrons, which gives $b=2$ bands per atom and $N_b=bN$ bands. The coefficients are complex, as at a general k-point. Several k-points multiply both kinds of work by the same factor and leave the crossover where it is.

One sweep consists of three applications of the Hamiltonian to every band, one orthogonalization, one Rayleigh-Ritz step and one construction of the density. The nonlocal part of the pseudopotential is left out at first and is added below, where it matters a good deal.

Work is counted in flops, each a real addition or multiplication. A complex addition costs 2 flops and a complex multiplication 6, so a complex multiply-add costs 8.

### Plane waves and grid points

Hartree atomic units are used, so a plane wave has kinetic energy $k^2/2$. The cutoff $E_c=10$ hartree (20 Ry) admits wave vectors up to
$$k_c=\sqrt{2E_c}=4.472\ \text{bohr}^{-1}.$$
Each allowed wave vector occupies a volume $(2\pi)^3/V$ in reciprocal space. For a large cell the number of plane waves is therefore
$$N_p=\frac{4\pi k_c^3/3}{(2\pi)^3/V}=\frac{Vk_c^3}{6\pi^2}.$$

The grid must be fine enough to form the product of the local potential and an orbital. Along one axis, let the orbital have integer indices from $-m$ to $m$. The potential couples two such indices, so only its components from $-2m$ to $2m$ are needed. The product then reaches index $3m$. On $n$ points, indices that differ by $n$ cannot be told apart, and $3m$ reappears at $3m-n$. This false contribution stays outside the wanted range if $3m-n<-m$, which means
$$n\ge 4m+1.$$
The same grid holds the density, whose indices also run from $-2m$ to $2m$. In the numerical check with $m=6$, 25 points reproduce the direct product to rounding error, while 24 points give an error of order one.

For a cell of edge $L$, $m\approx k_cL/2\pi$, so $n\approx 2k_cL/\pi$ and
$$N_g=n^3\approx V\left(\frac{2k_c}{\pi}\right)^3,\qquad \frac{N_g}{N_p}=\frac{8}{\pi^3}\,6\pi^2=\frac{48}{\pi}=15.28.$$
This ratio contains neither the cutoff nor the volume, which will matter shortly.

For silicon take the rough measured volume $v=20$ Å$^3=135.0$ bohr$^3$ per atom. Then there are $203.9$ plane waves and $\gamma=v(2k_c/\pi)^3=3115$ grid points per atom.

### The FFT work

A radix-2 transform of length $n$ has $\log_2 n$ stages with $n/2$ elementary steps each. A step contains one complex multiplication and two complex additions, or $6+4=10$ flops. The total is $5n\log_2 n$. The same expression is adopted here, as a modelling choice, for lengths that are not powers of two.

A three-dimensional transform treats $n^2$ lines along each of three axes:
$$3n^2\cdot 5n\log_2 n=5n^3\log_2 n^3=5N_g\log_2N_g.$$

Many of these lines contain only zeros, because the sphere of plane waves has diameter $2k_c$ in a box of side $4k_c$. Along the first axis, only the lines that pass through a disc of radius $k_c$ are needed, a fraction $\pi k_c^2/(4k_c)^2=\pi/16$. Along the second axis, half the planes are occupied. Along the third, every line is needed. The remaining fraction of the lines, and so of the flops, is
$$\eta=\frac13\left(\frac{\pi}{16}+\frac12+1\right)=0.565.$$
The transform back to plane waves runs through the axes in reverse order and skips the outputs that lie outside the sphere, with the same saving. The saving in time can be smaller, because data must be copied between the pruned arrays; $\eta$ is the best case and $\eta=1$ means no gain from pruning.

Each application of the Hamiltonian needs one transform to the grid and one back. The density needs one more transform per band, so $t=2\cdot3+1=7$. If FFTs run at $R_F$ flops per second, their time per sweep is
$$T_F=\frac{t\,N_b\,\eta\,5N_g\log_2N_g}{R_F}.$$
Since $N_b$ and $N_g$ are both proportional to $N$, this grows as $N^2\log N$. The word "quadratic" is thus correct up to a logarithm. Pointwise work on the grid, such as multiplying by the potential, is left out. It amounts to some ten flops per point and band in a sweep, against about 430 for the transforms. Its share of the time is larger than this count suggests, because each pass moves a whole grid through memory for very few flops. It acts like a lower $R_F$ and moves the crossover found below to more atoms.

### The cubic work

Let the $N_p\times N_b$ matrix $C$ hold the coefficients. Four operations cost a multiple of $N_b^2N_p$:

1. The overlap matrix $S=C^\dagger C$ is Hermitian, so about $N_b^2/2$ elements are computed, each with $N_p$ multiply-adds. The cost is $4N_b^2N_p$.
2. The Cholesky factorization $S=LL^\dagger$ gives orthonormal bands $Q$ through $C=QL^\dagger$. Column by column,
$$q_j=\frac{1}{L_{jj}}\Big(c_j-\sum_{k<j}q_kL_{jk}^*\Big).$$
There are about $N_b^2/2$ pairs $(j,k)$, each with $N_p$ multiply-adds, which again cost $4N_b^2N_p$. The formula serves for counting. Carried out one column at a time, it is a chain of matrix-vector products and runs far below the speed of a matrix product. The single rate used below assumes a blocked triangular solve, which does the same flops mostly as matrix products and may still be somewhat slower than a general product.
3. The subspace Hamiltonian $Q^\dagger(HQ)$ is formed as a general matrix product, without use of its Hermiticity. The cost is $8N_b^2N_p$. The product $HQ$ itself belongs to the Hamiltonian applications.
4. Diagonalization of this small matrix gives a unitary matrix $U$, and the new bands are $QU$. The cost is $8N_b^2N_p$.

The sum is $24N_b^2N_p$. Terms proportional to $N_bN_p$ are dropped because $N_b$ is large. Terms proportional to $N_b^3$, from factorization and diagonalization, are dropped because $N_b/N_p=2/203.9$, about one per cent; their effect is estimated below. With a rate $R_M$ for matrix products,
$$T_M=\frac{24N_b^2N_p}{R_M}.$$

### The crossover

It is the times that must be equal, not the flops. Define $r=R_M/R_F$. Setting $T_M=T_F$, multiplying by $R_M$ and dividing by $N_b$ gives
$$24\,bN\,N_p=5\,r\,t\,\eta\,N_g\log_2N_g.$$
Now divide by $24\,b\,N_p$ and insert $N_g/N_p=48/\pi$ and $N_g=\gamma N$:
$$N=A\log_2(\gamma N),\qquad A=\frac{5rt\eta}{24b}\,\frac{48}{\pi}=\frac{10\,r\,t\,\eta}{\pi b}.$$

For the machine, take round model efficiencies: matrix products reach 0.8 of peak speed and FFTs 0.1, so $r=8$. Then
$$A=\frac{10\cdot8\cdot7\cdot0.5654}{2\pi}=50.4.$$
The unknown on the right stands inside a logarithm, so repeated insertion converges quickly. Starting from $N=1000$, the right-hand side gives 1087, then 1093, then 1094. At the solution $\log_2(\gamma N)=21.70$, and indeed $50.40\times21.70=1094$.

**The cubic work overtakes the FFT work at about 1100 atoms.** The cell then has about 2200 bands, $2.2\times10^5$ plane waves and $3.4\times10^6$ grid points.

The equation can also be solved in closed form. With $x=\gamma N$ and $a=A\gamma/\ln2$ it reads $x=a\ln x$. Setting $w=-\ln x$ turns this into $we^w=-1/a$, which defines the Lambert function $W$. Since $x=-aw$,
$$N=-\frac{a}{\gamma}\,W_{-1}\!\left(-\frac1a\right).$$
The other real branch, $W_0$, gives $x\approx1$, a grid of a single point, and has no physical meaning.

### How sharp the crossover is

Dividing the two times gives
$$\frac{T_M}{T_F}=\frac{N}{A\log_2(\gamma N)}.$$
The ratio grows roughly in proportion to $N$, slightly more slowly because of the logarithm. It rises from 0.1 to 10 between about 90 and 13,000 atoms, so there is a broad region in which both parts matter. At the crossover $T_F$ has the local exponent $2+1/\ln(\gamma N)=2.07$ and $T_M$ has the exponent 3. Their sum, with equal weights, grows locally as $N^{2.5}$. A fitted exponent between two and three is therefore to be expected for cells of this size.

Real supercells have whole numbers of plane waves and FFT lengths restricted to products of small primes. Counting both explicitly for cells of $8s^3$ atoms, and counting the occupied FFT lines of each cell instead of using the continuum value of $\eta$, gives:

| Atoms | Plane waves | FFT length | $T_M/T_F$ |
|---:|---:|---:|---:|
| 64 | 13133 | 60 | 0.068 |
| 512 | 104415 | 120 | 0.457 |
| 1000 | 203965 | 147 | 0.904 |
| 1728 | 351915 | 175 | 1.542 |
| 2744 | 559499 | 210 | 2.197 |

The row for 1000 atoms can be followed by hand. In units of the time for one matrix-product flop and per band, the matrix work is $24\cdot2000\cdot203965=9.79\times10^9$. The FFT work is $8\cdot7\cdot0.5654\cdot5\cdot147^3\log_2 147^3=1.086\times10^{10}$. The quotient is 0.901. The table shows 0.904 because the counted fraction of lines is slightly below $\eta$; for example, 73 of 147 planes are occupied, a little less than half. Interpolation between the cells puts the crossing at 1109 atoms, 1.4 per cent above the formula. So close an agreement depends on the two neighbouring cells having grids near $\gamma=3115$ points per atom ($147^3/1000=3177$ and $175^3/1728=3101$). Other cells in the table have 3375, eight per cent more, so rounding of the FFT length can shift the ratio of times by several per cent.

The last step of the table rises less than the one before it would suggest. The reason is the FFT length: $210^3/2744=3375$ grid points per atom, against $175^3/1728=3101$ in the preceding cell. The larger cell pays for a grid somewhat finer than it needs.

### What the machine contributes

Taking the logarithm of $N=A\log_2(\gamma N)$ and differentiating with respect to $\ln r$ gives
$$\frac{d\ln N}{d\ln r}=1+\frac{1}{\ln(\gamma N)}\frac{d\ln N}{d\ln r}
\quad\Rightarrow\quad
\frac{d\ln N}{d\ln r}=\frac{1}{1-1/\ln(\gamma N)}=1.07.$$
The crossover is thus nearly proportional to the ratio of the two rates. With equal rates it would lie at 116 atoms. A count of flops alone would misplace it by a factor of about nine.

A difference in rates is plausible from the reuse of data. The overlap matrix takes $4N_b^2N_p$ flops on $N_bN_p$ coefficients, or $4N_b\approx8700$ flops per coefficient at the crossover. An unpruned FFT does $5\log_2N_g\approx108$ flops per grid point, spread over passes along three axes. If memory traffic is the limit, the FFT suffers more. This is an argument for the direction of the effect, not a derivation of $r=8$.

A short timing on one processor core gave 34 Gflop/s for a matrix product and 2.6 Gflop/s for a full $96^3$ FFT, so $r\approx13$. The crossover then moves to roughly 1800 atoms. These rates vary with machine, library and array size, and the estimate assumes that they also hold at the crossover and for pruned transforms. The matrix rate was timed for one general product of the form $C^\dagger C$ only. The Hermitian product, the triangular solve and the rotation $QU$ can run more slowly, which lowers $r$ and brings the crossover forward. Communication between processors is not included; it would change both effective rates.

### What the material and the algorithm contribute

**Cutoff and volume.** Both kinds of work contain the number of plane waves per atom, which cancels. The cutoff survives only in the logarithm. Doubling it to 40 Ry multiplies $\gamma$ by $2^{3/2}$ and adds 1.5 to the logarithm at fixed $N$. The crossover moves only to 1174 atoms, although at fixed $N$ each sweep becomes about three times as expensive.

**Bands and transforms.** $A$ is proportional to $t/b$. More bands per atom bring the crossover forward. As long as no projectors are applied in reciprocal space, more Hamiltonian applications between orthogonalizations push it back. Without pruning, $\eta=1$ and the crossover lies at 2012 atoms.

**Real orbitals.** For cells this large, the $\Gamma$ point alone is often enough, and the orbitals can be chosen real. Two of them then fit into the real and imaginary parts of one complex FFT, which halves the FFT work. Since $c(-\mathbf G)=c^*(\mathbf G)$, half the sphere suffices for inner products: $N_p$ real numbers, with 2 flops per multiply-add instead of 8. The matrix work falls to a quarter. At unchanged rates $A$ doubles, and the crossover moves to about 2300 atoms.

**Diagonalization.** Suppose that the dropped terms amount to $20N_b^3$ flops and run at the slow FFT rate. Relative to the cubic work already counted, they add
$$\frac{20\,r}{24}\,\frac{N_b}{N_p}=\frac{20\cdot8}{24}\cdot\frac{2}{203.9}=0.065.$$
The crossover falls to 1022 atoms, a modest correction.

**Nonlocal projectors.** This correction is not modest. If the projectors are applied in reciprocal space, each application of the Hamiltonian needs two matrix products: one for the overlaps of projectors with bands, and one to add the result to the bands. Together they cost 16 flops per projector, band and plane wave. With 8 projectors per atom, for two $s$ and two $p$ channels, and three applications, the coefficient of $N\,N_bN_p$ rises from $24b=48$ by $16\cdot3\cdot8=384$ to 432, a factor of nine. All matrix work together then overtakes the FFTs at about 100 atoms. Orthogonalization and Rayleigh-Ritz alone still do so at 1100, but by then the projectors dominate both. Projectors confined to small spheres on the real-space grid add no cubic work, because each touches a fixed number of points and their total work grows as $N^2$. Their cost still depends on the size of the spheres and on the speed at which the scattered grid points are processed.

### Memory at the crossover

One set of coefficients takes 16 bytes per complex number:
$$16\,N_pN_b=16\cdot2.229\times10^5\cdot2187\ \text{bytes}=7.8\ \text{GB}.$$
This grows as $N^2$, and storing $HQ$ beside $Q$ doubles it. One complex FFT grid takes only $16N_g$ bytes, about 54 MB, and one $N_b\times N_b$ matrix about 77 MB. Among these arrays the orbitals dominate, and twice as many atoms need four times as much memory for them. Reciprocal-space projectors, if stored for all atoms at once, would take more: 8 vectors of length $N_p$ per atom against 2 bands, or about 31 GB. They can instead be generated for a block of atoms at a time.

The operation counts, the grid condition and the crossover formula are checked numerically in the numerical check.

## Computed results

```
Volume per atom (rough input): 20 A^3
Volume per atom: 135.0 bohr^3
Cubic 8-atom cell edge: 10.26 bohr
Cutoff: 10 hartree = 20 Ry = 272 eV
Cutoff wave number kc: 4.472 1/bohr
Bands per atom b: 2
H applications per sweep: 3; FFTs per band t: 7
Plane waves per atom: 203.9
Grid points per atom g: 3115
Grid points per plane wave: 15.28
Aliasing error, m=6, 25 points: 4.0e-15
Aliasing error, m=6, 24 points: 1.8e+00
Counted flops of a 256-point FFT: 10240
Counted matrix flops / (bands^2 PW): 24
Pruning factor eta, formula: 0.5654
Pruning factor, counted at radius 50: 0.5656
Model efficiencies, matrix and FFT: 0.8, 0.1
Rate ratio r: 8.0
Prefactor A: 50.40 atoms
log2 of grid size at crossover: 21.70
CROSSOVER: 1094 atoms
Bands at crossover: 2187
Plane waves at crossover: 2.229e+05
Grid points at crossover: 3.406e+06
Coefficient memory at crossover: 7.8 GB (10^9 bytes)
d ln N / d ln r, formula: 1.0712
d ln N / d ln r, numerical: 1.0712
Crossover, equal efficiencies (r=1): 116 atoms
Crossover, no pruning: 2012 atoms
Crossover at 40 Ry: 1174 atoms
Crossover, real orbitals at Gamma: 2295 atoms
Crossover with 8 projectors per atom in reciprocal space: 102 atoms
Crossover with 20 bands^3 flops of diagonalization at FFT rate: 1022 atoms
Explicit supercells: atoms, plane waves, FFT length, time ratio matrix/FFT
      8    1647   30   0.010
     64   13133   60   0.068
    216   43819   88   0.219
    512  104415  120   0.457
   1000  203965  147   0.904
   1728  351915  175   1.542
   2744  559499  210   2.197
Crossover interpolated from supercells: 1109 atoms
Measured here, matrix product: 34 Gflop/s
Measured here, 96^3 FFT: 2.6 Gflop/s
Measured rate ratio (varies by machine): 13
Crossover with measured ratio: 1849 atoms
```
